\section*{Sharvin--Maxwell crossover of a round contact, in Wexler's form}

\textbf{Premises.} I take two half-spaces of the same metal, joined through a circular hole of radius $a$ in an insulating partition of zero thickness at $z=0$. The partition reflects specularly. The Fermi surface is a sphere, transport is semiclassical and linear in the voltage, and scattering is elastic and isotropic with mean free path $l$. The resistivity is $\rho=1/\sigma$. I write $K=l/a$, keep $\Gamma(\cdot)$ for Euler's gamma function and call the crossover function $\gamma(K)$. The target is
\begin{equation}
R=\frac{4\rho l}{3\pi a^2}+\gamma(K)\,\frac{\rho}{2a}. \tag{1}
\end{equation}

\textbf{Boltzmann equation.} Let $\psi(\mathbf r,\mathbf n)$ be the electrochemical potential, in volts, of carriers moving along the unit vector $\mathbf n$. Angle brackets denote the average over the full sphere of directions. Then
\begin{equation}
l\,\mathbf n\cdot\nabla\psi+\psi=\phi,\qquad \phi=\langle\psi\rangle,\qquad \mathbf J=\frac{3\sigma}{l}\langle\mathbf n\,\psi\rangle. \tag{2}
\end{equation}
The prefactor of $\mathbf J$ is fixed by Ohm's law: for slow variation $\psi=\phi-l\,\mathbf n\cdot\nabla\phi$, and $\langle n_in_j\rangle=\delta_{ij}/3$ gives $\mathbf J=-\sigma\nabla\phi$. Far above the hole $\psi\to V/2$, far below $\psi\to-V/2$.

\textbf{Reduction to the hole.} Mirroring in $z=0$ reverses the sign of $\psi$. Hence on the hole, seen from above, the outgoing value is minus the incoming value in the mirrored direction. I now continue the upper solution evenly into $z<0$. Across the partition the continued function is continuous along each ray, because reflection is specular. Across the hole it changes sign. With $u(\mathbf s,\mathbf n)$ defined as twice the incoming value at the point $\mathbf s$ of the hole, the jump (outgoing minus incoming) is $-u$. The hole thus acts as an emitter of strength $-u$ in an unbounded metal whose potential far away is $V/2$.

Let $\mathcal G u$ be the distribution that returns to the hole after scattering when the emission is $u$. Then $u/2=V/2-\mathcal G u$, or
\begin{equation}
u+2\mathcal G u=V. \tag{3}
\end{equation}
With $(f,g)=\int d^2s\,\langle|n_z|fg\rangle$ over the hole, the current follows from (2). The incoming half of the sphere carries $u/2$ and the outgoing half $-u/2$, so
\begin{equation}
I=\frac{3\sigma}{2l}\,(1,u). \tag{4}
\end{equation}

\textbf{The return operator.} An emission $w$ adds the source $l|n_z|w\,\delta(z)$ to (2). I Fourier transform with $\mathbf q=(\mathbf k,q_z)$ and define
\begin{equation}
b_w(\mathbf q)=\int d^2s\,e^{-i\mathbf k\cdot\mathbf s}\left\langle\frac{|n_z|\,w}{1+il\,\mathbf n\cdot\mathbf q}\right\rangle,\qquad
\tau=\left\langle\frac{1}{1+il\,\mathbf n\cdot\mathbf q}\right\rangle=\frac{\arctan(lq)}{lq}. \tag{5}
\end{equation}
Averaging the transformed equation over $\mathbf n$ gives $\tilde\phi=\tau\tilde\phi+l\,b_w$, so $\tilde\phi=l\,b_w/(1-\tau)$. Unscattered carriers leave the plane on straight lines and do not return. The returning distribution is therefore the transform of $\tilde\phi/(1+il\,\mathbf n\cdot\mathbf q)$ at $z=0$. With $\bar v(\mathbf s,\mathbf n)=v(\mathbf s,-\mathbf n)$,
\begin{equation}
(\bar v,\mathcal G w)=l\int\!\frac{d^3q}{(2\pi)^3}\,\frac{b_v(-\mathbf q)\,b_w(\mathbf q)}{1-\tau}. \tag{6}
\end{equation}
Replacing $\mathbf q$ by $-\mathbf q$ shows that this is symmetric in $v$ and $w$.

\textbf{Variational principle.} The form $\mathcal B(v,w)=(\bar v,w)+2(\bar v,\mathcal G w)$ is then symmetric too, and (3) reads $\mathcal B(v,u)=V(1,v)$ for every $v$. Consider
\begin{equation}
R[v]=\frac{2\rho l}{3}\,\frac{\mathcal B(v,v)}{(1,v)^2}. \tag{7}
\end{equation}
At $v=u$ it equals $(2\rho l/3)\,V/(1,u)=V/I$ by (4). Its first variation there is proportional to $\mathcal B(\delta v,u)(1,u)-\mathcal B(u,u)(1,\delta v)=0$. So an error of first order in the trial function enters $R$ in second order.

\textbf{Isotropic trial functions.} I take $v=w(s)$, independent of direction, with $\int w\,d^2s=1$. Then $(1,w)=1/2$, $(\bar w,w)=\frac12\int w^2d^2s$ and $b_w=\tilde w(k)B$, where $B=\langle|n_z|/(1+il\,\mathbf n\cdot\mathbf q)\rangle$. I set $\kappa=lk$, $p=lq_z$, $Q^2=\kappa^2+p^2$ and define
\begin{equation}
M(\kappa)=\frac{8\kappa}{3\pi}\int_0^\infty\!dp\,\frac{B^2}{1-\tau}. \tag{8}
\end{equation}
Equation (7) becomes
\begin{equation}
R[w]=\frac{4\rho l}{3}\int w^2\,d^2s+\frac{\rho}{\pi}\int_0^\infty\!dk\,\tilde w(k)^2M(lk). \tag{9}
\end{equation}

\textbf{Evaluating $B$.} The azimuthal average of $1/(\alpha+i\beta\cos\varphi)$ is $1/\sqrt{\alpha^2+\beta^2}$ for $\mathrm{Re}\,\alpha>0$. Directions $\mathbf n$ and $-\mathbf n$ contribute complex conjugates, so
\begin{equation}
B=\mathrm{Re}\int_0^1\!\frac{c\,dc}{\sqrt X},\qquad X=(1+ipc)^2+\kappa^2(1-c^2)=1+\kappa^2+2ipc-Q^2c^2. \tag{10}
\end{equation}
From $c=(ip-X'/2)/Q^2$ the integral equals $Q^{-2}\left[ip\int_0^1dc/\sqrt X-\sqrt X\,\big|_0^1\right]$. The endpoint values are $\sqrt{X(0)}=\sqrt{1+\kappa^2}$ and $\sqrt{X(1)}=1+ip$. Furthermore
\begin{equation}
\int\frac{dc}{\sqrt X}=\frac{\eta}{Q},\qquad \sin\eta=\frac{Q^2c-ip}{\kappa\sqrt{1+Q^2}}. \tag{11}
\end{equation}
At $c=1$, $e^{i\eta}=(Q+p)(1+iQ)/(\kappa\sqrt{1+Q^2})$, so $\mathrm{Im}\,\eta=-\mathrm{arsinh}(p/\kappa)$. At $c=0$, $\mathrm{Im}\,\eta=-\mathrm{arsinh}\left[p/(\kappa\sqrt{1+Q^2})\right]$. With $p=\kappa\tan\theta$, hence $Q=\kappa/\cos\theta$, I get
\begin{equation}
B=\frac{\cos^2\theta}{\kappa^2}\,D,\qquad
D=\sqrt{1+\kappa^2}-1+\sin\theta\left[\mathrm{arsinh}(\tan\theta)-\mathrm{arsinh}\frac{\tan\theta}{\sqrt{1+Q^2}}\right], \tag{12}
\end{equation}
\begin{equation}
M(\kappa)=\frac{8}{3\pi\kappa^2}\int_0^{\pi/2}\!d\theta\,\frac{\cos^2\theta\,D^2}{1-\tau}. \tag{13}
\end{equation}

\textbf{Limits of $M$.} Since $1-\tau=\int_0^1dt\,Q^2t^2/(1+Q^2t^2)$, the quantity $1/(1-\tau)$ lies between $3/Q^2$ and $3/Q^2+3$. Therefore
\begin{equation}
M=\frac{8}{\pi}\int_0^{\pi/2}\!B^2\,d\theta+r,\qquad 0\le r\le\frac{8\kappa}{\pi}\int_0^\infty\!B^2\,dp. \tag{14}
\end{equation}
For $\kappa\le1$ I use $B\le1/2$ when $p<1$. When $p>1$ I use $B\le[\kappa+\frac12\ln(1+Q^2)]/Q^2$, which follows from (12) because $\mathrm{arsinh}(e^t)$ has slope at most 1. The last integral is then bounded and $r=O(\kappa)$. As $\kappa\to0$ at fixed $\theta$, $B\to1/2$, so $M\to1$.

For $\kappa\ge1$, (12) gives $\kappa B\le\cos^2\theta\,[1+\mathrm{arsinh}(\tan\theta)]$, which keeps $M$ bounded and dominates the integrand. As $\kappa\to\infty$, $\kappa B\to\cos^2\theta$ and $\tau\to0$, so
\begin{equation}
M\to\frac{8}{3\pi}\int_0^{\pi/2}\cos^2\theta\,d\theta=\frac23. \tag{15}
\end{equation}

\textbf{A one-parameter profile.} I choose, for $1/2<\mu\le1$,
\begin{equation}
w_\mu=\frac{\mu}{\pi a^2}\left(1-\frac{s^2}{a^2}\right)^{\mu-1},\qquad
\tilde w_\mu=\Gamma(\mu+1)\left(\frac2x\right)^{\mu}J_\mu(x),\quad x=ka, \tag{16}
\end{equation}
the transform being Sonine's integral. The value $\mu=1$ is a uniform emission. The norm is $\int w_\mu^2d^2s=\mu^2/[\pi a^2(2\mu-1)]$, and $\mu^2/(2\mu-1)=1+(1-\mu)^2/(2\mu-1)$. The 1 produces the Sharvin term of (1), and the rest of (9) gives
\begin{equation}
\gamma(K)=P_K(\mu)+\frac2\pi\int_0^\infty\!dx\,\tilde w_\mu(x)^2M(Kx),\qquad P_K(\mu)=\frac{8K}{3\pi}\frac{(1-\mu)^2}{2\mu-1}. \tag{17}
\end{equation}
To fix $\mu$ I replace $M$ by 1. The Weber--Schafheitlin integral then gives
\begin{equation}
f(\mu)=\frac2\pi\int_0^\infty\!\tilde w_\mu^2\,dx=\frac{2}{\sqrt\pi}\,\frac{\Gamma(\mu+1)^2\,\Gamma(2\mu)}{\Gamma(\mu+\frac12)^2\,\Gamma(2\mu+\frac12)}, \tag{18}
\end{equation}
and I let $\mu_K$ minimise $h_K=P_K+f$. Equation (17) at $\mu=\mu_K$ is my crossover function.

The logarithmic derivative of $f$ is $2[g(\mu+\frac12)-g(2\mu)]$ with $g(y)=\sum_{n\ge0}\left[(n+y)^{-1}-(n+y+\frac12)^{-1}\right]$. As $g$ decreases and $2\mu>\mu+\frac12$, $f$ increases from $f(\frac12)=1$ to $f(1)=32/(3\pi^2)$.

\textbf{Maxwell limit, $K\to0$.} For small $K$, $1\le h_K(\mu_K)\le h_K(\frac12+\sqrt K)\to1$. The difference $\gamma-h_K(\mu_K)$ is $(2/\pi)\int\tilde w^2(M-1)dx$. It vanishes by dominated convergence, because $M$ is bounded and $\tilde w_\mu^2$ is bounded by 1 and, for $x\ge1$, by a constant times $x^{-2}$, uniformly in $\mu$. Hence $\gamma\to1$.

\textbf{Sharvin side, $K\to\infty$.} From $h_K(\mu_K)\le h_K(1)=f(1)$ the term $P_K(\mu_K)$ stays bounded, which forces $\mu_K\to1$. Then $P_K(\mu_K)\le f(1)-f(\mu_K)\to0$. With $M(Kx)\to2/3$,
\begin{equation}
\gamma(0)=1,\qquad \gamma(\infty)=\frac23\cdot\frac{32}{3\pi^2}=\frac{64}{9\pi^2}. \tag{19}
\end{equation}
The second value is 0.721. Equations (1), (17) and (19) are the variational crossover under the stated premises.

\textbf{Illustration: a permalloy nanocontact.} I model the metal by one carrier type, with assumed resistivity 2.5 × 10⁻⁷ $\Omega\,$m and assumed mean free path 3 nm. The given hole radius is 6 nm, so $K=$ 0.500. Minimising $h_K$ gives $\mu_K=$ 0.855, and (17) gives $\gamma=$ 0.888. The two parts of (1) are
\begin{equation}
\frac{4\rho l}{3\pi a^2}=8.84\ \Omega,\qquad \gamma\,\frac{\rho}{2a}=18.5\ \Omega, \tag{20}
\end{equation}
and the model contact has $R=$ 27.3 $\Omega$. Setting $\gamma=1$ instead would give 29.7 $\Omega$. The Maxwell part is the larger one here, and the crossover function lowers the total below the plain sum of the two limiting resistances.